# Why an ultrathin amorphous oxide can be favoured over its crystal

**Q.** When I oxidise a clean metal, the first nanometre of oxide may be amorphous, although the bulk oxide is crystalline. Is that film just a crystal that had no time to form?

**A.** It may be, but there can also be a thermodynamic reason. A thin film has little volume and two boundaries, one to the gas and one to the metal. If the glass has cheaper boundaries, their saving can exceed its bulk cost.

To make this precise, take two uniform, closed films on the same metal, one amorphous (a) and one crystalline (c), of the same composition M$_x$O$_y$. Let $n$ be the number of formula units per area, $g_i$ the bulk free energy per formula unit, and $\sigma_i$ the surface energy plus the metal/oxide interface energy. With metal and oxygen drawn from reservoirs at chemical potentials $\mu_M$ and $\mu_O$,

$$G_i=n\,(g_i-x\mu_M-y\mu_O)+\sigma_i .$$

This assumes abrupt boundaries that do not feel each other, so that $\sigma_i$ does not depend on $n$. Subtracting at equal $n$ removes the reservoirs:

$$G_a-G_c=n\,\Delta g-\Delta\sigma,\qquad \Delta g=g_a-g_c,\quad \Delta\sigma=\sigma_c-\sigma_a .$$

Since the crystal is the stable bulk phase, $\Delta g>0$. The glass has the lower free energy if $\Delta\sigma>0$ and

$$n<n^*=\frac{\Delta\sigma}{\Delta g},\qquad\text{or}\qquad h<h^*=\frac{\Omega_a\,\Delta\sigma}{\Delta g},$$

where $\Omega_a$ is the glass volume per formula unit. If $\Delta\sigma\le 0$, there is no such window.

**Q.** I measure thickness. Why not compare films of equal thickness?

**A.** The two phases have different densities, so equally thick films contain different amounts of oxide. The reservoir terms would then not cancel, and the large energy of oxidation would enter a comparison that should concern structure alone. Equal $n$ means equal oxygen uptake.

**Q.** Why should the glass have cheaper boundaries? Perhaps it has fewer bonds to begin with, so a surface cuts fewer of them.

**A.** Where that is so, it helps, but it need not be enough, as a simple model shows. Take a free-standing simple cubic film of $L$ layers, with bonds between nearest neighbours and the bond energy as unit. The crystal fills every site. The disordered film fills each site at random with probability $p<1$, so a bond is present with probability $p^2$. Per surface site there are two in-plane bonds in each layer and one bond between adjacent layers:

$$E_a=-\left[2p^2L+p^2(L-1)\right]=-3p^2L+p^2 .$$

The number of atoms per surface site is $n=pL$, hence $E_a=-3pn+p^2$. The crystal has $p=1$, so $E_c=-3n+1$, and

$$E_a-E_c=3(1-p)\,n-(1-p^2).$$

The first term is the bulk cost of missing bonds and the second is the surface saving. They balance at

$$n^*=\frac{1-p^2}{3(1-p)}=\frac{1+p}{3}<\frac23 .$$

Here $n=1$ is one full crystal layer, so the balance lies below a single layer. In this model, the missing bonds that make the surface cheap make the bulk too expensive.

Now let each atom in the two outer layers of the disordered film gain an energy $s$ by rearranging its surroundings, which the crystal cannot do. There are $2p$ such atoms per surface site, so the saving grows by $2ps$:

$$n^*=\frac{1-p^2+2ps}{3(1-p)} .$$

For $p=0.90$ and $s=0.40$ bond, this is $(0.19+0.72)/0.30=3.03$ layers, against $0.633$ without the gain. Explicit bond counts in randomly filled films put the crossing at 3.02 layers. In this model, a window several layers thick thus needs boundary rearrangement, not just missing bonds.

**Q.** You put that gain in by hand. Can disorder produce one?

**A.** At an interface it can, under a condition. Consider a row of oxide atoms at rest positions $x_j$ with mean spacing $a$, on a substrate potential of period $b$ and wave number $q=2\pi/b$. Springs $K$ join neighbours, and a spring $\kappa$ ties each atom to the film above. With displacements $u_j$,

$$E=\sum_j\left[\frac{\kappa}{2}u_j^2+\frac K2(u_{j+1}-u_j)^2+V\big(1-\cos(qx_j+qu_j)\big)\right].$$

The ordered row has equal spacings. In the disordered row each spacing has an independent Gaussian deviation with standard deviation $s_d$. The values of $V$, $K$, $\kappa$ and $a$ are the same for both, so the glass is not assumed to be softer.

Without displacements, both rows pay $V$ per atom on average, provided their phases $qx_j$ spread evenly over the period. The difference comes from relaxation. For weak $V$ the displacements are of order $V$, and to second order in $V$ we need only the linear term of the potential, $F_ju_j$ with $F_j=Vq\sin qx_j$. The energy to minimise is $\tfrac12u^TDu+F^Tu$, where $D$ has $\kappa+2K$ on its diagonal and $-K$ beside it. The minimum is at $u=-D^{-1}F$, and it lowers the energy by $\tfrac12F^TD^{-1}F$.

For a long row, try $(D^{-1})_{jm}=g^{|j-m|}/R$ with $0<g<1$. Away from $j=m$, the product with $D$ must vanish, which gives

$$g+\frac1g=2+\frac{\kappa}{K}.$$

At $j=m$ it must equal one, so

$$R=\kappa+2K-2Kg=K\left(\frac1g-g\right)=\sqrt{\kappa(\kappa+4K)} .$$

The last form follows from $(1/g-g)^2=(1/g+g)^2-4$.

Next we average the forces. In $\sin\alpha\sin\beta=\tfrac12[\cos(\alpha-\beta)-\cos(\alpha+\beta)]$, the second cosine averages to zero along the row, unless $2a$ is a multiple of $b$ in the ordered case. For atoms $l$ places apart, the Gaussian deviations reduce the first cosine by $r^{|l|}$, with $r=e^{-q^2s_d^2/2}$. Writing $\theta=qa$ and $t=gr$, the gain per atom is

$$\Gamma=\frac{V^2q^2}{4R}\sum_{l=-\infty}^{\infty}t^{|l|}\cos l\theta
=\frac{V^2q^2}{4R}\,\frac{1-t^2}{1-2t\cos\theta+t^2}.$$

The sum is the real part of the geometric series $(1+z)/(1-z)$ with $z=te^{i\theta}$.

**Q.** Which row gains more?

**A.** The ordered row has $t_2=g$, the disordered one $t_1=gr<t_2$. The denominators are positive, so disorder gains more if

$$(1-t_1^2)(1-2t_2\cos\theta+t_2^2)>(1-t_2^2)(1-2t_1\cos\theta+t_1^2).$$

Collecting terms gives

$$2(t_2^2-t_1^2)-2\cos\theta\,(t_2-t_1)(1+t_1t_2)>0 .$$

Dividing by the positive factor $2(t_2-t_1)$ leaves

$$\cos\theta<\frac{g+gr}{1+g^2r}.$$

The ordered limit shows what this means. For $r=1$ the gain becomes

$$\Gamma_c=\frac{V^2q^2}{4\,[\kappa+2K(1-\cos\theta)]} .$$

With a good match, $\cos\theta\approx1$: neighbours are pushed the same way over long stretches, the springs $K$ hardly resist, and the crystal adapts well. With a large misfit, neighbours are pushed differently and the springs resist. A disordered row also feels slowly varying forces, to which it can yield. For complete phase disorder, $r\to0$, the condition is simply $\cos\theta<g$.

Take $a=2.50$ Å, $s_d=0.30$ Å, $K=5.0$ eV/Å$^2$ and $\kappa=2.0$ eV/Å$^2$, which gives $g=0.537$. Define the misfit as $a/b-1$ and vary it through $b$, from a near match up to 25 %. Disorder then wins above a misfit of 11.3 %. Full nonlinear relaxation at $V=0.02$ eV, four percentage points below and above this limit, gave the predicted order, with gains within 3 % of the formula.

**Q.** Is the effect large enough to matter?

**A.** Not for a weak potential. At $V=0.15$ eV and 22 % misfit, nonlinear relaxation gains 5.2 meV per atom for the ordered row and about 7 meV for the disordered one, where the second decimal in the output depends on the random sample. The advantage is just under 2 meV. The chromium example below assumes an interface advantage of 156 meV per area $a^2$, some eighty times more if each atom occupies $a^2$. This ratio depends on the chosen $V$. The advantage grows roughly as $V^2$, to about 20 meV at $V=0.5$ eV and about 70 meV at 1 eV, where the displacements become large and harmonic springs are a doubtful description.

The row therefore shows a mechanism, and that its sign depends on the misfit, but not the size of $\Delta\sigma$. My conjecture is that, unless the substrate corrugation approaches 1 eV, most of the difference comes from changes of bonding: at the metal, and at the free surface, a network can choose among local arrangements that a lattice excludes. In what follows, the boundary energies are inputs.

**Q.** Then give me numbers for a metal I might oxidise.

**A.** Take chromium forming Cr$_2$O$_3$. These inputs are rough values of plausible size, not measurements:

- Bulk cost: enthalpy 0.40 eV per formula unit, reduced by an entropy gain of $1.0\times10^{-4}$ eV/K.
- Volume per formula unit: glass 53 Å$^3$, crystal 48 Å$^3$.
- Surface energy: crystal 0.100, glass 0.075 eV/Å$^2$.
- Interface energy with the metal: crystal 0.060, glass 0.035 eV/Å$^2$.

At 300 K, $\Delta g=0.40-300\times10^{-4}=0.370$ eV. The boundary saving is

$$\Delta\sigma=(0.100+0.060)-(0.075+0.035)=0.050\ \text{eV/Å}^2,$$

or 0.80 J/m$^2$. Hence

$$n^*=\frac{0.050}{0.370}=0.135\ \text{Å}^{-2},\qquad h^*=53\times0.1351=7.2\ \text{Å}=0.72\ \text{nm}.$$

The same amount of crystal would be 6.5 Å thick.

**Q.** How far should I trust 0.72 nm?

**A.** As an order of magnitude. It rests on a difference between larger energies that are themselves uncertain. If all four boundary energies are wrong by 0.01 eV/Å$^2$ in the worst directions, $\Delta\sigma$ changes by 0.04 eV/Å$^2$ and $h^*$ runs from 1.4 to 12.9 Å. The lower end is less than one oxide layer, so there would be no real amorphous window.

The upper end meets another limit. A crystalline film could cover itself with an amorphous skin. That replaces one crystal boundary by a glass boundary and adds a glass/crystal boundary of energy $\lambda$. If the skin contains $\tau$ formula units per area and the crystal-minus-glass gap at that side is $\delta$, the change is

$$\lambda-\delta+\tau\,\Delta g .$$

It is positive for every skin if $\delta\le\lambda$. If this holds on both sides, $\Delta\sigma\le2\lambda$, and therefore

$$h^*\le\frac{2\lambda\,\Omega_a}{\Delta g}.$$

With a rough $\lambda=0.030$ eV/Å$^2$, the bound is 8.6 Å. Both gaps in the example are 0.025 eV/Å$^2$, so the simple ranking holds. At 12.9 Å it would not, unless $\lambda$ were larger too: in this continuous model the crystal would do better with a skin thinner than about 2 Å, and a layered film would have to join the comparison. Such a skin is less than one oxide layer, so this marks a limit of the model rather than predicting a real skin.

**Q.** Below $h^*$, then, is the uniform amorphous film the equilibrium state?

**A.** No. It beats a uniform crystalline film, but oxide may also gather into thick patches. Let a fraction $X$ of the area carry crystal of amount $N$, while the rest stays amorphous with amount $n_0$. The mean amount is fixed: $n=XN+(1-X)n_0$. Leaving out patch walls and the common reservoir terms, the change from the uniform glass is

$$\Delta G=X(\sigma_c+g_cN)+(1-X)(\sigma_a+g_an_0)-\sigma_a-g_an .$$

Inserting $(1-X)n_0=n-XN$ gives

$$\Delta G=X(\Delta\sigma-N\Delta g)=X\,\Delta g\,(n^*-N).$$

What matters is the local amount $N$, not the mean. Patches with $N>n^*$ lower the energy even when the mean film is thinner than $h^*$.

Walls oppose this. For a round patch with $N=2n^*$, the gain is 0.050 eV/Å$^2$ and the height 13.0 Å. If the whole wall costs as much as the crystal surface, the patch repays it when $\pi\rho^2(0.050)>2\pi\rho(13.0)(0.100)$, that is, for a radius $\rho$ above 52 Å. The amorphous window thus describes films in which oxide cannot move sideways far enough to build such patches. Fast surface diffusion removes that protection.

**Q.** And if I grow past $h^*$, will the film crystallise at once?

**A.** Not necessarily. Suppose a crystalline disc of radius $\rho$ forms through an amorphous film of thickness $h$, without lateral transport. Neglecting the small height difference between the phases,

$$\Delta F(\rho)=-\pi\rho^2\,\Delta g\,(n-n^*)+2\pi\rho h\lambda .$$

Setting the derivative to zero gives the critical radius, and inserting it gives the barrier:

$$\rho_c=\frac{h\lambda}{\Delta g\,(n-n^*)},\qquad \Delta F_c=\frac{\pi(h\lambda)^2}{\Delta g\,(n-n^*)} .$$

Just above $n^*$ the barrier diverges, because the driving force vanishes while the wall still costs energy. At $1.5\,h^*=10.7$ Å, the driving force is $0.370\times0.0676=0.025$ eV/Å$^2$. This gives $\rho_c=12.9$ Å and $\Delta F_c\approx13$ eV, about 500 $k_BT$ at 300 K.

Thermal fluctuations will not cross that along this path. With the height difference neglected, the number is an upper bound on the lowest barrier of the model: a wall that bulges to meet the two boundaries at the angle set by $\delta/\lambda$ lowers it to about 10 eV. The neglected step of 1 Å works the other way and, if vertical and charged at the glass surface energy, raises the straight-wall value to 17 eV. Defects or steps in a real film may lower the barrier further. An observed crystallisation thickness therefore need not equal $h^*$, and an amorphous film does not by itself prove that the glass is favoured.

**Q.** How does the model compare with a real chromium surface, and what does it leave out?

**A.** The inputs describe an average surface. Real boundary energies depend on the metal face, the oxide orientation and adsorbed species, and those of the glass are poorly known, so their uncertainty outweighs the corrections below. The assumption most plainly broken is continuous thickness. With a layer spacing of about 2.3 Å, the film at $h^*$ has some three layers, and half a layer is 16 % of $h^*$. Whether bulk and boundary energies can be separated at all in so thin a film is a further question that this percentage does not settle.

The other effects, each taken alone with the remaining inputs fixed, are smaller for the sizes assumed here. Those of strain and voltage grow roughly as the square, so a crystal strained by 2 % would already raise $h^*$ by 15 %:

- **Temperature.** At 600 K, $\Delta g=0.34$ eV and $h^*$ rises by 8.8 %, if the boundary energies stay the same.
- **Strain.** Equal in-plane strain $\epsilon$ with a free top face costs $Y\epsilon^2/(1-\nu)$ per volume. For $Y=1.8$ eV/Å$^3$, $\nu=0.3$ and $\epsilon=1$ %, the crystal pays 0.012 eV per formula unit. This reduces the net cost of the glass and raises $h^*$ by 3.5 %.
- **Voltage.** Electrons that tunnel to adsorbed oxygen can set up a voltage $U$ across the film. At fixed $U$, the field energy minus the work of the source is $-\tfrac12CU^2$ per area, with $C=\varepsilon/(4\pi h)$ in atomic units. For $U=1$ V and permittivities of 10 (glass) and 12 (crystal), the thinner crystal has the larger capacitance and is lowered more, so $h^*$ falls by about 2.5 % to first order. The field is 14 MV/cm, high even for a good insulator, so leakage may well limit the voltage.
- **Dispersion forces.** The dispersion interaction between the two boundaries, which may be attractive or repulsive, has size $|A|/(12\pi h^2)$ per area. If the Hamaker constants $A$ of both films have the same sign and magnitudes of at most 0.6 eV, the shift is at most 0.8 % in size.

**Q.** What could I measure to tell a favoured glass from a merely trapped one?

**A.** Try to approach the transition from both sides. Anneal closed films of known oxygen uptake, and check that they stay closed and uniform. If a crystalline film thinner than $h^*$ turns amorphous without changing its composition or amount, the glass is favoured over that crystal at the annealing temperature. A film that stays as it was, amorphous or crystalline, tells you less, because a barrier alone could hold it. For an amorphous disc with a straight wall growing through the crystal, the barrier is $\pi(h\lambda)^2/[\Delta g\,(n^*-n)]$, with $h$ now the crystal thickness. With the chromium inputs at 600 K and $n=0.7\,n^*$, about two layers, this is 4.6 eV, or some 90 $k_BT$; a wall curved to the contact angle set by $\delta/\lambda$ lowers it to about 3.4 eV, still some 65 $k_BT$. The change would then need an easier path, perhaps one starting at defects. The substrate offers a second handle: in the row model a better lattice match favours the crystal, so a well-matched metal face should narrow the window, provided the bonding and the other boundary energies change little. The numerical output below lists the inputs and the main results.

## Computed values

```
LATTICE FILM (bond units)
site filling 0.90, outer-atom bonus 0.40 bond
n* missing bonds only, formula 0.633 layers
n* with bonus, counted 3.02 layers
n* with bonus, formula 3.03 layers
ROW MODEL
spacing 2.50 A, spacing spread 0.30 A
spring 5.0, anchoring 2.0 eV/A^2
decay factor g 0.537
misfit above which disorder wins 11.3 %
example: V 0.15 eV, misfit 22 %
gain, ordered row 5.21 meV/atom
gain, disordered row 7.07 meV/atom
interface gap needed 156 meV per a^2
ROUGH Cr2O3 ON Cr: INPUTS
enthalpy cost 0.40 eV per formula unit
entropy gain 1.0e-04 eV/K per formula unit
volume glass 53, crystal 48 A^3
surface: crystal 0.100, glass 0.075 eV/A^2
interface: crystal 0.060, glass 0.035 eV/A^2
glass/crystal boundary 0.030 eV/A^2
RESULTS
bulk cost at 300 K 0.370 eV per formula unit
boundary gap 0.050 eV/A^2 = 0.80 J/m^2
critical amount n* 0.1351 formula units/A^2
critical thickness h* 7.16 A = 0.72 nm
same amount as crystal 6.49 A
h* range, boundaries +-0.01 each: 1.4 to 12.9 A
upper bound on h* from skins 8.6 A
patch of 2 n*: gain 0.050 eV/A^2, height 13.0 A
patch radius that repays walls 52 A
disc at 1.5 h* = 10.7 A: radius 12.9 A
disc barrier 13.1 eV = 505 kT
NEGLECTED EFFECTS, shift of h*
half a layer (1.15 A): +-16 %
heating to 600 K: +8.8 %
crystal strain 1 %: +3.5 %
  Young 1.8 eV/A^3, Poisson 0.3
dispersion, A_H 0.6 eV: at most 0.8 %
voltage 1 V: -2.5 %, field 14 MV/cm
  permittivity glass 10, crystal 12
```
